# Effective-Medium Theory of Hopping Through Random Barriers and Its Percolation Threshold

**Q:** You want to replace a crystal full of different barriers by a uniform one. What exactly is being replaced?

**A:** One vacancy moves on an infinite lattice. All sites have the same energy and $z$ nearest neighbours, and all bonds are equivalent by symmetry. Its occupation probabilities obey

$$\frac{dP_i}{dt}=\sum_j w_{ij}(P_j-P_i),\qquad w_{ij}=w_{ji}\ge 0 .$$

The rates are symmetric because two sites of equal energy see the same barrier from either side. Each bond draws its rate independently from one distribution, and the rates do not change in time. Angle brackets $\langle\cdots\rangle$ around a function of $w$ denote the average over that distribution.

**Q:** Then use the average rate $\langle w\rangle$ and be done.

**A:** A chain shows why that fails. In a steady state the same current $J$ crosses every bond, so bond $n$ needs a probability drop $J/w_n$. Over $N$ bonds the total drop is $J\sum_n 1/w_n$. A uniform chain of rate $W$ needs $NJ/W$. Equating the two gives

$$W=\frac{1}{\langle 1/w\rangle}.$$

One blocked bond stops this current, while $\langle w\rangle$ hardly notices it. In higher dimensions the vacancy can go round a bad bond, so the effective rate must reflect how easy the detour is.

**Q:** How do you put a detour into an equation?

**A:** Through the propagator. With $\tilde P_i(s)=\int_0^\infty e^{-st}P_i(t)\,dt$, the master equation becomes

$$(s+H)\tilde P=P(0),\qquad H=\sum_b w_b|u_b\rangle\langle u_b| ,$$

where bond $b$ joins sites $a$ and $a'$, and $|u_b\rangle=|a\rangle-|a'\rangle$. Acting on $P$, one term gives $w_b(P_a-P_{a'})$ at $a$ and the opposite at $a'$, which is the net outflow through that bond.

For the uniform medium I write

$$G=(s+W\Lambda)^{-1},\qquad \Lambda=\sum_b|u_b\rangle\langle u_b| .$$

The rate $W$ may depend on $s$. Using a single number on nearest-neighbour bonds is already an assumption, since the true averaged propagator may need a rate that also depends on wavelength.

Now give one bond its true rate $w$ and leave the rest uniform. With $\delta=w-W$, the new propagator is $G_w=(s+W\Lambda+\delta|u\rangle\langle u|)^{-1}$. Multiplying its defining equation by $G$ from the left gives

$$G_w=G-\delta\,G|u\rangle\langle u|G_w .$$

Project on $\langle u|$ and define $g=\langle u|G|u\rangle$:

$$\langle u|G_w=\langle u|G-\delta g\,\langle u|G_w
\quad\Rightarrow\quad
\langle u|G_w=\frac{\langle u|G}{1+\delta g}.$$

Substituting this back,

$$G_w=G-G|u\rangle\,t\,\langle u|G,\qquad t=\frac{w-W}{1+(w-W)g}.$$

For one altered bond this is exact. The number $g$ contains the detours, because it measures how the whole uniform medium, this bond included, responds when probability is put in at one end of the bond and taken out at the other.

**Q:** And how is $W$ fixed?

**A:** By requiring that the random bond, on average, leaves the propagator unchanged: $\langle G_w\rangle=G$. Since $G|u\rangle$ is not zero, this means $\langle t\rangle=0$. Every bond is treated this way in turn. Correlated scattering between several particular bonds is dropped, and that is the effective-medium approximation.

**Q:** You still have an unknown $g$, which looks as if it depends on the whole lattice.

**A:** Much of it follows from probability conservation. Let $G_{00}$ be the diagonal element of $G$ and $G_{01}$ the element between neighbours. Expanding the product and using $G_{01}=G_{10}$,

$$g=G_{00}+G_{11}-2G_{01}=2(G_{00}-G_{01}).$$

The diagonal element of $(s+W\Lambda)G=1$ is

$$sG_{00}+zW(G_{00}-G_{01})=1 ,$$

because each of the $z$ neighbours contributes the same difference. Hence

$$g=\frac{2(1-sG_{00})}{zW},$$

and $\langle t\rangle=0$ becomes

$$\left\langle\frac{w-W}{1+\dfrac{2}{z}(1-sG_{00})\dfrac{w-W}{W}}\right\rangle=0 .$$

This is the effective-medium equation at finite $s$. I tested it on a periodic simple cubic lattice of $6^3$ sites, with rates 0.2, 1 and 3 of probability 0.3, 0.4 and 0.3, and $s=0.3$. Direct inversion with each rate placed on one bond, followed by averaging, returned $G$ to $1.4\times10^{-16}$ in its largest element error. That confirms the algebra of the one-bond condition, not the neglect of correlations.

**Q:** Diffusion concerns long times. May you simply delete $sG_{00}$?

**A:** If $W(0)>0$, yes. Let $R(y)$ be the probability of being at the starting site after time $y$ in a medium of unit rate. Then

$$sG_{00}=\int_0^\infty e^{-\tau}R(W\tau/s)\,d\tau .$$

On an infinite lattice $R(y)\to0$ as $y\to\infty$. Since $R\le1$, the integral also vanishes when $W/s\to\infty$. The denominator then becomes

$$1+\frac{2}{z}\frac{w-W}{W}
=\frac{2}{zW}\left[w+\left(\frac z2-1\right)W\right].$$

The prefactor is common to all bonds and drops out, leaving

$$\left\langle\frac{w-W}{w+(z/2-1)W}\right\rangle=0 .$$

At the other end, $s\to\infty$ with bounded rates, $G_{00}\approx1/s$ and $G_{01}$ is smaller by a further factor of order $W/s$. The site equation gives $1-sG_{00}\approx zW/s$. The correction in the denominator is then about $2(w-W)/s$, which vanishes, and $W\to\langle w\rangle$. Your arithmetic mean is the short-time answer, valid while a second hop is still unlikely.

**Q:** Now block some bonds. Where does transport stop?

**A:** Let a fraction $p$ have strictly positive rates and the rest have $w=0$. Take $z>2$, write $c=z/2-1$, and define

$$F(W)=\left\langle\frac{w-W}{w+cW}\right\rangle .$$

For one value of $w$,

$$\frac{d}{dW}\frac{w-W}{w+cW}
=\frac{-(w+cW)-c(w-W)}{(w+cW)^2}
=-\frac{(1+c)w}{(w+cW)^2}.$$

This is negative for each open bond and zero for a blocked one, so $F$ falls strictly if $p>0$. Its limits are

$$F(0^+)=p-\frac{1-p}{c},\qquad F(\infty)=-\frac1c .$$

At small $W$ each open bond contributes 1 and each blocked bond contributes $-1/c$. The second limit is negative, so a positive root exists if and only if the first is positive:

$$cp>1-p\quad\Longleftrightarrow\quad p>\frac{1}{1+c}=\frac2z .$$

The predicted percolation threshold is therefore

$$p_c=\frac2z .$$

The values of the open rates have cancelled. Next to a medium of vanishing rate, any fixed positive rate is effectively infinite, so only the distinction between open and blocked remains.

**Q:** You deleted $sG_{00}$ by assuming $W(0)>0$. That cannot describe the blocked side.

**A:** Correct, so return to the equation at finite $s$ and let $W\to0$ as $s\to0$. Put $h=(2/z)(1-sG_{00})$. An open bond then contributes $W/h$ to leading order, and a blocked one contributes $-W/(1-h)$. The condition is

$$\frac ph=\frac{1-p}{1-h}
\quad\Rightarrow\quad p-ph=h-ph
\quad\Rightarrow\quad h=p ,$$

which means

$$sG_{00}\to1-\frac{pz}{2}=1-\frac{p}{p_c}.$$

Since $sG_{00}$ cannot be negative, a vanishing $W$ requires $p\le p_c$. Above $p_c$ the static rate is therefore positive, as the first argument found.

Below $p_c$ the solution is $W=\kappa s$. The integral for $sG_{00}$ depends on $\kappa$ alone and falls continuously from 1 to 0 as $\kappa$ grows, so a suitable $\kappa$ exists. The quantity $1-p/p_c$ is the long-time probability, within this theory, of finding the vacancy where it started. On a hypercubic lattice with hop length $a$, the transformed mean-square displacement is $zWa^2/s^2=z\kappa a^2/s$. In time this is the constant $z\kappa a^2$, so the vacancy is confined.

**Q:** How fast does the rate grow above threshold?

**A:** If all open bonds have rate $w_0$, the static equation reads

$$p\,\frac{w_0-W}{w_0+cW}=\frac{1-p}{c}.$$

Cross-multiplying gives $cp(w_0-W)=(1-p)(w_0+cW)$. Collecting terms, $w_0[(1+c)p-1]=cW$. Dividing by $1+c=z/2$,

$$\frac{W}{w_0}=\frac{p-2/z}{1-2/z}.$$

This is a straight line from zero at threshold to one in the perfect crystal.

If the open rates are spread, use

$$\frac{w-W}{w+cW}=1-\frac{(1+c)W}{w+cW}\approx1-\frac{(1+c)W}{w}$$

for small $W$. With $m$ the mean of $1/w$ over open bonds, the condition becomes $p[1-(1+c)Wm]=(1-p)/c$, so

$$W\approx\frac{p-2/z}{(z/2-1)\,p\,m}.$$

The spread changes the slope but not the threshold. If $m$ diverges, this linear law fails, while the argument for $p_c$ still holds.

**Q:** Does the equation recover your chain?

**A:** For $z=2$ we have $c=0$, and with positive rates the condition is $\langle1-W/w\rangle=0$. Hence $W=1/\langle1/w\rangle$, the exact result found above. For the three test rates used earlier, $\langle1/w\rangle=0.3/0.2+0.4/1+0.3/3=2$ and $W=0.5$, which a direct network solution reproduces. Letting some rates approach zero sends $W$ to zero, consistent with $p_c=1$.

**Q:** A chain has no detours. Why trust the theory in three dimensions?

**A:** Begin with few missing bonds. In a perfect medium of rate $w_0$, one missing bond has $\delta=-w_0$ and $g=2/(zw_0)$, so $t=-w_0/(1-2/z)$. For a small missing fraction $q$, scattering from separate bonds adds to first order:

$$\frac{W}{w_0}=1-\frac{q}{1-2/z}.$$

The straight line above gives the same result when $p=1-q$. For the simple cubic lattice the slope is 1.5. Removing one bond from a periodic lattice of $12^3$ sites gave 1.4996. The small difference is expected: on $N$ sites $sG_{00}\to1/N$ instead of zero, which changes the slope to $1/[1-(1-1/N)/3]=1.4996$.

A broad spread of rates gives another check. On the square lattice $c=1$, and

$$\frac{w-W}{w+W}=\tanh\left[\tfrac12\ln(w/W)\right].$$

This is odd in $\ln(w/W)$. If $\ln w$ is distributed symmetrically about its mean, the root is $W=\exp\langle\ln w\rangle$, the geometric mean. For $\ln w$ uniform between $-2$ and $2$ the prediction is 1. Eight random networks of $50^2$ sites averaged 0.994.

**Q:** Those cases are far from threshold. Is $2/z$ the actual threshold?

**A:** Not in general. I compared it with the open fraction at which finite lattices first connect opposite faces. On square lattices of $60^2$ sites this was 0.492, against the predicted 0.5. On simple cubic lattices of $22^3$ sites it was 0.246, against 0.333. The cubic prediction is too high by about 35% relative to the finite-lattice value. Between the two values the theory reports confinement although connected paths exist. Thus $2/z$ is the threshold of the approximation, and the linear growth just above it should not be taken as the true critical behaviour.

**Q:** Can you give me a material in which a hop really meets different barriers?

**A:** Oxygen vacancies in yttria-stabilized zirconia are a suitable case. The oxygen sites form a simple cubic lattice, so $z=6$, and each hop passes between two cations. I take rough barriers of 0.6 eV for a Zr-Zr pair, 1.3 eV for Zr-Y and 1.9 eV for Y-Y. The attempt frequency is $10^{13}$ s$^{-1}$ and the hop length is 0.257 nm, also rough values.

At 1273 K, $kT=0.1097$ eV, and the fast rate is

$$w_0=10^{13}\,e^{-0.6/0.1097}\ \text{s}^{-1}\approx4.21\times10^{10}\ \text{s}^{-1}.$$

The Zr-Y rate is smaller by a factor $1.7\times10^{-3}$, and the Y-Y rate by $7\times10^{-6}$, so I first treat both as blocked.

With 8 mol% Y$_2$O$_3$, the yttrium fraction of the cations is $x=2(0.08)/1.08=0.148$. For randomly placed cations the fast fraction is $p=(1-x)^2=0.726$. Therefore

$$\frac{W}{w_0}=\frac{0.72565-1/3}{2/3}\approx0.588,
\qquad W\approx2.48\times10^{10}\ \text{s}^{-1}.$$

To obtain the diffusivity, put a wave of wavenumber $k$ along a cubic axis. It decays at the rate $2W(1-\cos ka)\approx Wa^2k^2$, so $D=Wa^2$ and

$$D=(2.48\times10^{10}\ \text{s}^{-1})(2.57\times10^{-8}\ \text{cm})^2
\approx1.6\times10^{-5}\ \text{cm}^2/\text{s}.$$

Random networks with the same $p$ and independent blocked bonds gave $W/w_0=0.584$ on $16^3$ sites and $0.588\pm0.002$ on $32^3$ sites, close to the theory. At finite $s$ the theoretical ratio rises from 0.588 to 0.633 at $s=w_0$, and towards $p=0.726$ at large $s$.

**Q:** The slow bonds are not truly blocked. Does your threshold survive?

**A:** Not as a sharp stop. With blocked bonds the theory puts it at $(1-x)^2=1/3$, or $x=1-1/\sqrt3=0.423$. With all three rates present every bond is open, and the threshold becomes a crossover. Temperature and barriers are held fixed in this comparison:

| $x$ | $W/w_0$, blocked | $W/w_0$, three rates |
|---|---:|---:|
| 0.148 | 0.588 | 0.590 |
| 0.42 | 0.005 | 0.028 |
| 0.55 | 0 | 0.002 |

At 8 mol% the leakage hardly matters. Near the predicted threshold it controls the theoretical answer. There the approximation is also poor: at $x=0.42$, networks with independent bonds and the same three rates gave 0.056 on $16^3$ sites and 0.054 on $30^3$ sites, about twice the theoretical value. The high-yttrium entries explore the model; they do not claim that a random fluorite crystal persists at those compositions.

**Q:** One yttrium ion borders many hops. Your bonds cannot be independent.

**A:** They are not: each cation borders twelve hops. Networks built with the actual cation geometry gave $D\approx1.44\times10^{-5}$ cm$^2$/s at 8 mol% on $16^3$ sites and $1.45\times10^{-5}$ cm$^2$/s on $32^3$ sites, 11 to 12% below networks with independent bonds. Yet spanning paths of Zr-Zr edges survived up to $x\approx0.57$ on $22^3$ sites, where $p=(1-0.57)^2\approx0.18$, and up to $x\approx0.56$ on $52^3$ sites, where $p\approx0.19$. Both are below the 0.246 found for independent bonds. In this geometry the correlation therefore slows transport at low doping but preserves connection to a smaller open fraction.

**Q:** And equal site energies, next to a dopant?

**A:** That assumption also fails. Suppose site energies $E_i$ vary while the saddle energies stay fixed. Write $P_i=e^{-E_i/kT}\mu_i$. The current between two sites is then a symmetric coefficient, set by the saddle energy, times $\mu_i-\mu_j$. The conducting network is unchanged, but a slowly varying $\mu$ now stores $\langle e^{-E/kT}\rangle\mu$ vacancies per site instead of $\mu$, so $D$ is divided by that average. For illustration, place wells 0.1 eV deep on the fraction $1-(1-x)^4=0.473$ of sites that touch at least one yttrium ion:

$$\frac{1}{0.527+0.473\,e^{0.1/0.1097}}\approx0.59 .$$

Applied to the network with cation geometry, this lowers $D$ to about $8.5\times10^{-6}$ cm$^2$/s. Where the wells sit is an assumption, and real vacancies may instead favour sites away from yttrium. The same wells placed on the sites that touch no yttrium would give a factor of 0.56.

**Q:** Is that near the real material?

**A:** In size, yes. A rough conductivity of 0.1 S/cm near this temperature, with 3.7% of oxygen sites vacant and charge $2e$ per vacancy, corresponds through the Nernst-Einstein relation to roughly $8\times10^{-6}$ cm$^2$/s. This does not validate the model. With slow bonds blocked and equal site energies, its activation energy is the chosen 0.6 eV. The wells raise it by their depth times the share of vacancies they hold, $0.1\times0.473\,e^{0.1/0.1097}/(0.527+0.473\,e^{0.1/0.1097})\approx0.07$ eV. The sum is still below the measured values of roughly 0.8 to 1 eV. An error of 0.1 eV in the fast barrier alone changes the rate by a factor of 2.5.

The assumption of an isolated vacancy is broken as well. The mean vacancy spacing is 0.77 nm. With a rough relative permittivity of 27, the Coulomb energy of two vacancies at that distance is 0.28 eV, or $2.5\,kT$. I have not calculated its effect on $D$, but it is too large to dismiss. The leading tunnelling correction, by contrast, is small: estimated as $(h\nu/kT)^2/24$, with the attempt frequency $\nu$ standing in for the frequency that describes the barrier's curvature, it is about 0.6% of the rate. The numerical output below lists these estimates.

**Q:** So when would you use the equation, and when would you not?

**A:** I would use it for independent symmetric barriers when the open fraction is well above threshold, as in the cubic example at $p=0.73$, and the open rates are not spread over many orders of magnitude. With a very broad spread in three dimensions, the current is controlled by the fastest bonds that still form connected paths, and the theory misjudges how many bonds such paths need, just as it misplaces the threshold. Close to threshold I would solve the network itself. If barriers share atoms, the network must include that geometry; if sites differ in energy, their occupation must be included too. The value $2/z$ tells me where this approximation loses its conducting solution, and the lattice must be examined separately to find where its last connected path disappears.

## Computed results

```
CHECKS
one-bond average: largest propagator error = 1.4e-16
loss slope per missing bond, cubic: network 1.4996, EMA 1.5000
square lattice, ln w uniform in +-2: EMA 1.0000, network 0.994
chain (z=2), test rates: EMA 0.5000, network 0.5000
THRESHOLDS (open-bond fraction)
square: EMA 0.5000, finite-lattice spanning 0.492
simple cubic: EMA 0.3333, finite-lattice spanning 0.246
EXAMPLE INPUTS (rough typical values)
T = 1273 K, kT = 0.1097 eV, attempt frequency = 1.0e+13 1/s
barriers Zr-Zr, Zr-Y, Y-Y = 0.6, 1.3, 1.9 eV
hop length = 0.257 nm, Y2O3 = 8 mol%
EXAMPLE RESULTS
rates Zr-Zr, Zr-Y, Y-Y = 4.213e+10, 7.134e+07, 3.006e+05 1/s
relative slow rates = 1.693e-03, 7.134e-06
Y cation fraction x = 0.1481, Zr-Zr edge fraction p = 0.7257
slow edges blocked: W/w0 EMA = 0.5885, network = 0.5843
W = 2.479e+10 1/s, D = 1.638e-05 cm2/s
D with slow edges restored = 1.641e-05 cm2/s
D with actual cation geometry = 1.444e-05 cm2/s
threshold in x: EMA 0.4226, cation-geometry spanning 0.574
W/w0: x, p, EMA blocked, EMA 3 rates, network indep., network cations
  0.1481  0.7257  0.5885  0.5897  0.5917  0.5187
  0.3000  0.4900  0.2350  0.2383  0.2416  0.2011
  0.4200  0.3364  0.0046  0.0276  0.0564  0.0571
  0.5500  0.2025  0.0000  0.0023  0.0033  0.0038
W(s)/w0 with slow edges blocked, s in units of w0
  s = 1.0e-04: 0.5885
  s = 1.0e-01: 0.5959
  s = 1.0e+00: 0.6325
  s = 1.0e+01: 0.6969
  s = 1.0e+04: 0.7256
NEGLECTED EFFECTS
cation correlation: D factor = 0.877
traps 0.1 eV deep on 0.473 of sites: D factor = 0.587
vacancy share of anion sites = 0.0370, mean spacing = 0.771 nm
Coulomb energy at that spacing (rel. permittivity 27) = 0.277 eV
Coulomb energy / kT = 2.52
leading tunnelling correction to rate = 0.59 %
rate factor for a 0.1 eV barrier error = 2.49
```
